**Numerical tests of the lattice Fisher-Lee relation**

The program tests \(S=-1+i\sqrt{\gamma}\,g\sqrt{\gamma}\), where \(g\) is the retarded Green function between open lead modes on the interface cells and \(\gamma_n=\hbar v_n/a\) for channel speed \(v_n\) and cell length \(a\). For a random complex Hermitian region with open and closed channels, it asserts agreement with direct wave matching; the largest difference is \(7.2\times10^{-16}\). It asserts that \(S\) is unitary, that the matrix of bare amplitude ratios is not unitary in this case, and that an invertible \(g\) determines the velocity weights through unitarity. Separate assertions cover disconnected channels and a one-site junction, where \(g\) is singular and unitarity fixes only the sum of the weights. A time-dependent packet crossing a potential step gives a transmitted probability of 0.9090, against \(|S_{21}|^2=0.9091\). For a GaAs-like channel with rough typical parameters, the output gives a total transmission of about 1.70 and a conductance of about 132 µS. It also gives rough measures of grid error, thermal averaging, nonparabolicity, disorder and electron interaction; the value \(r_s=1.04\), which is for an unconfined two-dimensional gas at the same Fermi energy, shows that interaction is not a small correction by this measure.

## Numerical check

```python
"""Lattice Fisher-Lee relation:  S = -1 + i sqrt(gamma) g sqrt(gamma)  is unitary.

g      retarded Green function between open lead modes on the interface cells
gamma  hbar*v/a = 2 t sin(theta) for each open mode (v speed, a cell length)
A      matrix of bare outgoing/incoming amplitude ratios, A = -1 + i g gamma
A lead is (interface sites, transverse Hamiltonian, hopping t); its cells are
joined by -t times the identity. The interface cell belongs to the device.
Matrices are indexed [outgoing channel, incoming channel].
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh_tridiagonal

rng = np.random.default_rng(7)


def lead_modes(h0, t, energy):
    """Outgoing (or decaying) factor per cell, mode vectors, open-mode mask."""
    eps, chi = np.linalg.eigh(h0)
    c = (eps - energy) / (2 * t)
    is_open = np.abs(c) < 1
    root_open = np.sqrt(np.clip(1 - c**2, 0, None))
    root_closed = np.sqrt(np.clip(c**2 - 1, 0, None))
    lam = np.where(is_open, c + 1j * root_open, c - np.sign(c) * root_closed)
    return lam, chi, is_open


def fisher_lee(h_dev, leads, energy):
    """S, g and gamma from the retarded Green function."""
    n = len(h_dev)
    inverse_g = energy * np.eye(n) - h_dev.astype(complex)
    columns, gamma = [], []
    for sites, h0, t in leads:
        lam, chi, is_open = lead_modes(h0, t, energy)
        inverse_g[np.ix_(sites, sites)] -= (chi * (-t * lam)) @ chi.conj().T
        for m in np.flatnonzero(is_open):
            u = np.zeros(n, complex)
            u[sites] = chi[:, m]
            columns.append(u)
            gamma.append(2 * t * lam[m].imag)
    u = np.array(columns).T
    gamma = np.array(gamma)
    g = u.conj().T @ np.linalg.solve(inverse_g, u)
    root = np.sqrt(gamma)
    return -np.eye(len(gamma)) + 1j * root[:, None] * g * root, g, gamma


def wave_matching(h_dev, leads, energy):
    """A from the Schroedinger equation with explicit lead waves as unknowns."""
    n = len(h_dev)
    total = n + sum(len(lead[0]) for lead in leads)
    matrix = np.zeros((total, total), complex)
    matrix[:n, :n] = energy * np.eye(n) - h_dev
    sources, outgoing, start = [], [], n
    for sites, h0, t in leads:
        lam, chi, is_open = lead_modes(h0, t, energy)
        for m in range(len(sites)):
            row = start + m
            matrix[sites, row] += t * chi[:, m] * lam[m]
            matrix[row, sites] += chi[:, m].conj()
            matrix[row, row] = -1
            if is_open[m]:
                source = np.zeros(total, complex)
                source[sites] = -t * chi[:, m] / lam[m]
                source[row] = 1
                sources.append(source)
                outgoing.append(row)
        start += len(sites)
    return np.linalg.solve(matrix, np.array(sources).T)[outgoing]


def unitarity_defect(s):
    return np.abs(s @ s.conj().T - np.eye(len(s))).max()


def weights_from_unitarity(g):
    """Solve g diag(x) g^+ = i (g - g^+) for x; no lead data are used."""
    design = np.array([np.outer(c, c.conj()).ravel() for c in g.T]).T
    target = (1j * (g - g.conj().T)).ravel()
    design = np.vstack([design.real, design.imag])
    target = np.concatenate([target.real, target.imag])
    x, _, rank, _ = np.linalg.lstsq(design, target, rcond=None)
    return x, rank


def random_hermitian(n):
    m = rng.normal(size=(n, n)) + 1j * rng.normal(size=(n, n))
    return (m + m.conj().T) / 2


def hermitian_with_levels(levels):
    n = len(levels)
    q, _ = np.linalg.qr(rng.normal(size=(n, n)) + 1j * rng.normal(size=(n, n)))
    return (q * np.array(levels)) @ q.conj().T


# ---- General test: complex device, unequal leads, open and closed modes ----
energy = 0.2
device = random_hermitian(12)
leads = [(np.arange(0, 3), hermitian_with_levels([-0.4, 0.5, 3.5]), 1.0),
         (np.arange(3, 7), hermitian_with_levels([0.0, 0.9, -0.7, -2.6]), 0.7)]
S, g, gamma = fisher_lee(device, leads, energy)
A = wave_matching(device, leads, energy)
root = np.sqrt(gamma)
match_error = np.abs(root[:, None] * A / root - S).max()
assert len(gamma) == 5
assert match_error < 1e-9
assert unitarity_defect(S) < 1e-9 and unitarity_defect(S.conj().T) < 1e-9
assert np.abs(A.conj().T @ np.diag(gamma) @ A - np.diag(gamma)).max() < 1e-9
bare_defect = unitarity_defect(A)
assert bare_defect > 1e-2

# Self-energy against decimation of the semi-infinite lead; the tolerance
# allows for the finite imaginary part of the energy.
for sites, h0, t in leads:
    one = np.eye(len(h0))
    z = (energy + 1e-5j) * one
    surface, bulk = h0.copy(), h0.copy()
    left, right = -t * one, -t * one
    for _ in range(32):
        inner = np.linalg.inv(z - bulk)
        surface = surface + left @ inner @ right
        bulk = bulk + left @ inner @ right + right @ inner @ left
        left, right = left @ inner @ left, right @ inner @ right
    sigma_limit = t**2 * np.linalg.inv(z - surface)
    lam, chi, _ = lead_modes(h0, t, energy)
    assert np.abs(sigma_limit - (chi * (-t * lam)) @ chi.conj().T).max() < 1e-3

# Defect for arbitrary positive factors, and uniqueness of the right ones.
D = rng.uniform(0.5, 1.5, 5)
trial = -np.eye(5) + 1j * D[:, None] * g * D
predicted = D[:, None] * (g @ np.diag(D**2 - gamma) @ g.conj().T) * D
assert np.abs(trial @ trial.conj().T - np.eye(5) - predicted).max() < 1e-9
found, rank = weights_from_unitarity(g)
assert rank == 5 and np.allclose(found, gamma, rtol=1e-6)

# Other weights survive only when constant over connected channels.
blocks = random_hermitian(8)
coupled = blocks.copy()
blocks[:4, 4:] = 0
blocks[4:, :4] = 0
four_leads = [(np.array([s]), np.zeros((1, 1)), t)
              for s, t in zip([0, 1, 4, 5], [1.0, 0.7, 0.9, 0.5])]
R = np.sqrt(np.array([2.0, 2.0, 5.0, 5.0]))
S_blocks = fisher_lee(blocks, four_leads, energy)[0]
S_coupled = fisher_lee(coupled, four_leads, energy)[0]
assert unitarity_defect(R[:, None] * S_blocks / R) < 1e-9
assert unitarity_defect(R[:, None] * S_coupled / R) > 1e-3

# Singular g: one site joins two leads, and only the sum of weights is fixed.
junction = [(np.array([0]), np.zeros((1, 1)), t) for t in (1.0, 0.6)]
_, g1, gamma1 = fisher_lee(np.array([[0.4]]), junction, energy)
shifted = np.sqrt(gamma1 + np.array([0.3, -0.3]))
raised = np.sqrt(gamma1 + np.array([0.3, 0.0]))
assert np.linalg.matrix_rank(g1) == 1
assert unitarity_defect(-np.eye(2) + 1j * shifted[:, None] * g1 * shifted) < 1e-10
assert unitarity_defect(-np.eye(2) + 1j * raised[:, None] * g1 * raised) > 1e-2

# ---- Time-dependent packet on a chain with a potential step (t = hbar = 1) ----
step, theta, n_left, n_right, sigma = 0.8, 1.2, 700, 500, 50.0
e_packet = -2 * np.cos(theta)
chain_leads = [(np.array([0]), np.array([[0.0]]), 1.0),
               (np.array([1]), np.array([[step]]), 1.0)]
chain_device = np.array([[0.0, -1.0], [-1.0, step]])
S_step, _, gamma_step = fisher_lee(chain_device, chain_leads, e_packet)
A_step = wave_matching(chain_device, chain_leads, e_packet)
site = np.arange(n_left + n_right)
levels, vectors = eigh_tridiagonal(np.where(site < n_left, 0.0, step),
                                   -np.ones(len(site) - 1))
packet = np.exp(-(site - 400.0)**2 / (4 * sigma**2) + 1j * theta * site)
packet /= np.linalg.norm(packet)
later = vectors @ (np.exp(-1j * levels * 320.0) * (vectors.T @ packet))
density = np.abs(later[n_left:])**2
T_packet = density.sum()
position = np.arange(n_right)
mean = (density * position).sum() / T_packet
width = np.sqrt((density * (position - mean)**2).sum() / T_packet)
speed_ratio = gamma_step[1] / gamma_step[0]
assert abs(T_packet - abs(S_step[1, 0])**2) < 1e-3
assert abs(T_packet - abs(A_step[1, 0])**2) > 0.05
assert abs(width / (sigma * speed_ratio) - 1) < 0.02

# ---- GaAs-like channel; energies in meV, lengths in nm ----
mass_ratio, a, E = 0.067, 4.0, 10.0
mass = mass_ratio * const.m_e
W_left, W_right, x_wall, x_end = 64.0, 52.0, 40.0, 76.0
bump, bump_x, bump_y, bump_s = 6.0, 28.0, 20.0, 8.0
hb2m = const.hbar**2 / (2 * mass) / const.e * 1e21
hbar_mev_s = const.hbar / const.e * 1e3


def channel(cell):
    """Device Hamiltonian and leads on a square grid with hard walls."""
    t = hb2m / cell**2
    index = {}
    last = round(x_end / cell)
    for i in range(last + 1):
        w = W_left if i * cell < x_wall - 1e-9 else W_right
        for j in range(1, round(w / cell)):
            index[i, j] = len(index)
    h = np.zeros((len(index), len(index)))
    for (i, j), p in index.items():
        r2 = (i * cell - bump_x)**2 + (j * cell - bump_y)**2
        h[p, p] = 4 * t + bump * np.exp(-r2 / (2 * bump_s**2))
        for neighbour in ((i + 1, j), (i, j + 1)):
            if neighbour in index:
                q = index[neighbour]
                h[p, q] = h[q, p] = -t
    wire_leads = []
    for i in (0, last):
        sites = np.array([p for (ii, _), p in index.items() if ii == i])
        n = len(sites)
        h0 = 4 * t * np.eye(n) - t * (np.eye(n, k=1) + np.eye(n, k=-1))
        wire_leads.append((sites, h0, t))
    return h, wire_leads


def transmission(h, wire_leads, e):
    s = fisher_lee(h, wire_leads, e)[0]
    n_in = int(lead_modes(wire_leads[0][1], wire_leads[0][2], e)[2].sum())
    return (np.abs(s[n_in:, :n_in])**2).sum()


h_wire, wire_leads = channel(a)
S_w, g_w, gamma_w = fisher_lee(h_wire, wire_leads, E)
A_w = wave_matching(h_wire, wire_leads, E)
root_w = np.sqrt(gamma_w)
assert len(gamma_w) == 4
assert np.abs(root_w[:, None] * A_w / root_w - S_w).max() < 1e-8
assert unitarity_defect(S_w) < 1e-8
assert np.abs(S_w - S_w.T).max() < 1e-8      # real device, real mode vectors
found_w, rank_w = weights_from_unitarity(g_w)
assert rank_w == 4

names, thresholds, slopes = [], [], []
for side, (sites, h0, t) in zip("LR", wire_leads):
    lam, _, is_open = lead_modes(h0, t, E)
    eps = np.linalg.eigvalsh(h0)
    for m in np.flatnonzero(is_open):
        k, dk = np.angle(lam[m]) / a, 1e-4
        up, down = [np.linalg.eigvalsh(h0 - 2 * t * np.cos(q * a) * np.eye(len(h0)))[m]
                    for q in (k + dk, k - dk)]
        names.append(f"{side}{m + 1}")
        thresholds.append(eps[m] - 2 * t)
        slopes.append((up - down) / (2 * dk) / hbar_mev_s * 1e-9)
thresholds, slopes = np.array(thresholds), np.array(slopes)
speeds_found = found_w * a / hbar_mev_s * 1e-9
assert np.allclose(slopes, speeds_found, rtol=1e-5)

# ---- Sizes of neglected effects ----
T_total = transmission(h_wire, wire_leads, E)
T_fine = transmission(*channel(a / 2), E)
temperature = 4.2
kT = const.k * temperature / const.e * 1e3
grid = np.linspace(E - 12 * kT, E + 12 * kT, 241)
weight = 1 / (4 * kT * np.cosh((grid - E) / (2 * kT))**2)
T_grid = np.array([transmission(h_wire, wire_leads, e) for e in grid])
d_e = grid[1] - grid[0]
T_thermal = (weight * T_grid).sum() * d_e
assert abs(weight.sum() * d_e - 1) < 1e-3
assert abs(T_thermal - (weight * T_grid)[::2].sum() * 2 * d_e) < 5e-3
gap_ev, permittivity, mobility = 1.5, 13.0, 1e6
mass_shift = 2 * (1 - mass_ratio)**2 / gap_ev * E * 1e-3
density_2d = mass * E * 1e-3 * const.e / (np.pi * const.hbar**2)
bohr = const.physical_constants["Bohr radius"][0] * permittivity / mass_ratio
r_s = 1 / (np.sqrt(np.pi * density_2d) * bohr)
free_path = slopes.max() * mass * mobility * 1e-4 / const.e * 1e6
quantum = 2 * const.e**2 / const.h * 1e6

print(f"random device: matching minus Fisher-Lee, max = {match_error:.1e}")
print(f"random device: unitarity defect of S = {unitarity_defect(S):.1e}")
print(f"random device: unitarity defect of A = {bare_defect:.3f}")
print(f"packet: step = {step} t, theta = {theta} rad, width = {sigma:.0f} sites")
print(f"packet: speed ratio v2/v1 = {speed_ratio:.4f}")
print(f"packet: transmitted width = {width:.2f} sites")
print(f"packet: transmitted probability = {T_packet:.4f}")
print(f"packet: |S21|^2 = {abs(S_step[1, 0])**2:.4f}, |A21|^2 = {abs(A_step[1, 0])**2:.4f}")
print(f"wire: mass = {mass_ratio} m_e, cell a = {a} nm, E = {E} meV")
print(f"wire: hopping t = {hb2m / a**2:.3f} meV")
print(f"wire: widths = {W_left}, {W_right} nm; wall x = {x_wall}, end x = {x_end} nm")
print(f"wire: bump {bump} meV at ({bump_x}, {bump_y}) nm, sigma {bump_s} nm")
for i, name in enumerate(names):
    print(f"{name}: threshold = {thresholds[i]:.3f} meV, hbar v/a = {gamma_w[i]:.3f} meV")
    print(f"{name}: speed, band slope = {slopes[i] / 1e5:.4f} x 1e5 m/s")
    print(f"{name}: speed, unitarity  = {speeds_found[i] / 1e5:.4f} x 1e5 m/s")
print("g(R2,L1) = {:.6f} {:+.6f} i  1/meV".format(g_w[3, 0].real, g_w[3, 0].imag))
print("S(R2,L1) = {:.4f} {:+.4f} i".format(S_w[3, 0].real, S_w[3, 0].imag))
print("columns (incoming): " + "  ".join(names))
for label, matrix in (("|S|^2", S_w), ("|A|^2", A_w)):
    p = np.abs(matrix)**2
    for i, name in enumerate(names):
        print(f"{label} to {name}: " + " ".join(f"{v:.4f}" for v in p[i]))
    print(f"{label} column sums: " + " ".join(f"{v:.4f}" for v in p.sum(axis=0)))
smallest = np.linalg.svd(S_w + np.eye(4), compute_uv=False)[-1]
assert smallest > 1e-4
print(f"smallest singular value of S+1 = {smallest:.4f}")
print(f"total transmission = {T_total:.4f}; conductance = {T_total * quantum:.2f} uS")
print(f"total transmission with a = {a / 2} nm: {T_fine:.4f}")
print(f"kT at {temperature} K = {kT:.3f} meV; thermal transmission = {T_thermal:.4f}")
print(f"nonparabolic mass shift (gap {gap_ev} eV) = {100 * mass_shift:.2f} %")
print(f"sheet density = {density_2d * 1e-4:.2e} 1/cm2")
print(f"interaction r_s (permittivity {permittivity}) = {r_s:.2f}")
print(f"mean free path (mobility {mobility:.0e} cm2/Vs) = {free_path:.1f} um")
print("checks complete")
```

Output:

```
random device: matching minus Fisher-Lee, max = 7.2e-16
random device: unitarity defect of S = 6.7e-16
random device: unitarity defect of A = 0.320
packet: step = 0.8 t, theta = 1.2 rad, width = 50 sites
packet: speed ratio v2/v1 = 0.6943
packet: transmitted width = 34.99 sites
packet: transmitted probability = 0.9090
packet: |S21|^2 = 0.9091, |A21|^2 = 1.3093
wire: mass = 0.067 m_e, cell a = 4.0 nm, E = 10.0 meV
wire: hopping t = 35.541 meV
wire: widths = 64.0, 52.0 nm; wall x = 40.0, end x = 76.0 nm
wire: bump 6.0 meV at (28.0, 20.0) nm, sigma 8.0 nm
L1: threshold = 1.366 meV, hbar v/a = 33.955 meV
L1: speed, band slope = 2.0634 x 1e5 m/s
L1: speed, unitarity  = 2.0634 x 1e5 m/s
L2: threshold = 5.411 meV, hbar v/a = 25.127 meV
L2: speed, band slope = 1.5270 x 1e5 m/s
L2: speed, unitarity  = 1.5270 x 1e5 m/s
R1: threshold = 2.066 meV, hbar v/a = 32.635 meV
R1: speed, band slope = 1.9832 x 1e5 m/s
R1: speed, unitarity  = 1.9832 x 1e5 m/s
R2: threshold = 8.142 meV, hbar v/a = 16.146 meV
R2: speed, band slope = 0.9812 x 1e5 m/s
R2: speed, unitarity  = 0.9812 x 1e5 m/s
g(R2,L1) = 0.010020 -0.016977 i  1/meV
S(R2,L1) = 0.3975 +0.2346 i
columns (incoming): L1  L2  R1  R2
|S|^2 to L1: 0.0054 0.0988 0.6828 0.2131
|S|^2 to L2: 0.0988 0.0946 0.2565 0.5501
|S|^2 to R1: 0.6828 0.2565 0.0364 0.0243
|S|^2 to R2: 0.2131 0.5501 0.0243 0.2125
|S|^2 column sums: 1.0000 1.0000 1.0000 1.0000
|A|^2 to L1: 0.0054 0.0731 0.6562 0.1013
|A|^2 to L2: 0.1335 0.0946 0.3332 0.3535
|A|^2 to R1: 0.7104 0.1975 0.0364 0.0120
|A|^2 to R2: 0.4481 0.8561 0.0492 0.2125
|A|^2 column sums: 1.2973 1.2213 1.0750 0.6793
smallest singular value of S+1 = 0.4447
total transmission = 1.7025; conductance = 131.91 uS
total transmission with a = 2.0 nm: 1.7075
kT at 4.2 K = 0.362 meV; thermal transmission = 1.6815
nonparabolic mass shift (gap 1.5 eV) = 1.16 %
sheet density = 2.80e+11 1/cm2
interaction r_s (permittivity 13.0) = 1.04
mean free path (mobility 1e+06 cm2/Vs) = 7.9 um
checks complete
```
